\section*{Why Freezing Gallium 3d Widens the Semilocal Gap of GaN}

\section{A gap that grows when nothing moves}

In a small-basis local-density calculation of zincblende GaN at a lattice constant of $4.50$ angstrom, the gap at the zone centre is $1.73$ eV. If the gallium 3d orbitals are held frozen, with the atoms and the potential unchanged, the gap becomes $1.93$ eV. The conduction minimum has not moved. The valence maximum has fallen by $0.195$ eV, although the 3d levels lie some $13$ eV below it.

Two things need explaining: how so deep a shell can act on the band edge, and why it acts on one edge alone. Both answers follow from a two-level model whose parameters are matrix elements of the crystal Hamiltonian, not fitted numbers.

The calculation uses the local-density approximation (LDA), the simplest member of the family that includes the semilocal functionals. Goedecker--Teter--Hutter pseudopotentials leave 13 valence electrons on Ga, including the ten 3d electrons, and 5 on N. The orbitals are expanded in 52 Gaussian functions per cell, and the density is sampled at two special $k$ points. These settings are not converged to the digits shown. With plane waves up to 91 hartree and a $3\times3\times3$ $k$ mesh, the gap is lower by about $0.07$ eV, and the fall of the valence maximum on freezing is about $0.15$ eV instead of $0.195$ eV. That fall still changes by about $0.02$ eV between cutoffs of 74 and 91 hartree. A larger Gaussian basis, with 93 functions and the same two $k$ points, gives a fall of $0.14$ eV. The fall also depends on the radial shape given to the frozen shell: another basis, of 92 functions, gives $0.17$ eV, and $0.16$ eV when its most diffuse d function is left out of that shape. In the 52-function basis, ten special $k$ points instead of two raise the gap by $0.024$ eV and the fall by $0.002$ eV. The third decimals below serve to compare the model with the full calculation in the same basis, not to predict the size of the effect in GaN. Spin-orbit coupling, lattice vibrations and excitons are left out. The algebra below uses atomic units; energies are quoted in eV.

\section{What freezing means}

Let $H$ be the one-electron Hamiltonian of the converged full calculation. It is first held fixed, so that a change in the allowed orbitals is not confused with a change in the potential.

At the zone centre a Bloch orbital repeats with the same phase in every cell. Let $D_m$, with $m=1,\dots,5$, be the five normalized Ga 3d Bloch orbitals, all with one common radial shape. Freezing means that the $D_m$ stay filled and unchanged, while every other state is sought among functions orthogonal to them. The frozen electrons still contribute their density; they have lost only the freedom to mix.

The radial shape is taken from the crystal itself. Two of the five d orbitals, $3z^2-r^2$ and $x^2-y^2$, cannot mix with s or p functions at the zone centre, as shown next. Their radial form is therefore that of a 3d shell in the crystal potential without p--d mixing, and it is used for all five.

\section{Which states can mix}

Place a Ga atom at the origin and the cubic axes along $x,y,z$. The crystal is unchanged by half-turns about these axes and by the cyclic rotation $x\to y\to z\to x$. If $H$ is unchanged by an operation under which $f$ is even and $g$ is odd, then
\begin{equation}
\langle f|H|g\rangle=-\langle f|H|g\rangle=0 .
\end{equation}

The half-turn about $x$ sends $(x,y,z)$ to $(x,-y,-z)$, and the others act similarly. The relevant signs are as follows.

\begin{center}
\begin{tabular}{lccc}
function & about $x$ & about $y$ & about $z$\\
$p_z$ & $-$ & $-$ & $+$\\
$d_{xy}$ & $-$ & $-$ & $+$\\
$3z^2-r^2,\ x^2-y^2$ & $+$ & $+$ & $+$\\
s-like & $+$ & $+$ & $+$
\end{tabular}
\end{center}

Thus $p_z$ may mix with $d_{xy}$. Cyclic rotation gives the other pairs, $p_x$ with $d_{yz}$ and $p_y$ with $d_{zx}$. Different pairs have different signs, so they do not couple. The valence maximum, built mainly from N 2p, is threefold, and each member meets one d partner.

The conduction minimum $S$ is s-like: all these operations leave it unchanged. Its coupling to $d_{xy}$ vanishes by the sign rule. For $3z^2-r^2$ the half-turns do not decide, but the cyclic rotation does. It makes the couplings of $S$ to $3x^2-r^2$, $3y^2-r^2$ and $3z^2-r^2$ equal, while
\begin{equation}
(3x^2-r^2)+(3y^2-r^2)+(3z^2-r^2)=0 .
\end{equation}
Three equal numbers that add to zero are each zero. The same argument works for $x^2-y^2$, because $(x^2-y^2)+(y^2-z^2)+(z^2-x^2)=0$.

In the fixed potential, freezing 3d therefore leaves the conduction minimum where it was. The computed change is zero to the six decimals printed. The whole change of the gap comes from the valence maximum.

\section{The two-level problem}

Take the pair $D=d_{xy}$ and $P$, where $P$ is the $p_z$-like valence maximum found with 3d frozen. Since $P$ was sought orthogonal to $D$, no overlap enters the equations. Define
\begin{equation}
\begin{aligned}
e_p&=\langle P|H|P\rangle, & e_d&=\langle D|H|D\rangle,\\
V&=\langle P|H|D\rangle, & \Delta&=e_p-e_d>0 .
\end{aligned}
\end{equation}
The phase of $D$ can be chosen to make $V$ real and positive. Now give the d orbital back its freedom by writing $\psi=c_PP+c_DD$. Projecting $H\psi=E\psi$ on $P$ and on $D$ gives
\begin{align}
(e_p-E)c_P+Vc_D&=0, \label{rowp}\\
Vc_P+(e_d-E)c_D&=0 .
\end{align}
A nonzero solution requires a vanishing determinant:
\begin{equation}
(e_p-E)(e_d-E)=V^2 .
\end{equation}
Measure the energy from the frozen level, $E=e_p+\delta$. Then $e_p-E=-\delta$ and $e_d-E=-(\Delta+\delta)$, so that
\begin{equation}
\delta(\Delta+\delta)=V^2. \label{quad}
\end{equation}
The upper level is the positive root,
\begin{equation}
\delta=\sqrt{\frac{\Delta^2}{4}+V^2}-\frac{\Delta}{2}>0 . \label{delta}
\end{equation}
The two roots for $E$ add up to $e_p+e_d$, so the lower level is $e_d-\delta$. The levels move apart by equal amounts. Free d orbitals raise the valence maximum; freezing them removes the rise, and in this model the gap widens by $\delta$.

For GaN the calculation in the 52-function basis gives $\Delta=13.193$ eV and $V=1.618$ eV. Hence
\begin{equation}
\delta=\sqrt{(6.597)^2+(1.618)^2}-6.597\approx0.195\ \text{eV}.
\end{equation}
This agrees with the $0.195$ eV found by comparing the full and frozen diagonalizations. In the plane-wave basis $\Delta$ is about $13.5$ eV and $V$ about $1.45$ eV. Equation~\eqref{delta} then gives $0.15$ eV, again in agreement with the full shift in that basis.

The separation must be taken from $e_d$ itself. The unmixed $3z^2-r^2$ level lies $13.248$ eV below the full valence maximum, whereas $e_d$ lies $13.193+0.195=13.388$ eV below it. The pair $3z^2-r^2,\ x^2-y^2$ and the triplet $xy,\ yz,\ zx$ share one radial form here, but the crystal gives the two sets different energies.

\subsection*{Weak and strong coupling}

For $V\ll\Delta$, expand the root in equation~\eqref{delta}:
\begin{equation}
\begin{aligned}
\delta&=\frac{\Delta}{2}\left[\sqrt{1+\frac{4V^2}{\Delta^2}}-1\right]\\
&=\frac{V^2}{\Delta}-\frac{V^4}{\Delta^3}+\cdots .
\end{aligned}
\end{equation}
The first term is $0.198$ eV and the second removes about $0.003$ eV, so GaN is in the weak-coupling regime. At fixed $V$ the repulsion falls only as $1/\Delta$. With a coupling above $1$ eV, a shell $13$ eV away can therefore still matter on the scale of a gap.

In the opposite limit, $\Delta\to0$, equation~\eqref{delta} gives $\delta\to V$. With the same coupling, a d level degenerate with $P$ would raise the valence maximum by $1.6$ eV. Real shells at that depth would also have another radial extent and another $V$, so this is a limit of the model and not a prediction for another compound.

The sign depends on the order of the levels. If an empty d level lay above $P$, then $P$ would be the lower partner and mixing would push it down. Excluding that empty level from the mixing would raise the valence maximum.

\section{How mixing with a deep level raises the energy}

It may seem odd that adding a little of a low-energy orbital raises the energy. The amplitudes resolve this. With $E=e_p+\delta$, equation~\eqref{rowp} gives
\begin{equation}
\frac{c_D}{c_P}=\frac{\delta}{V}.
\end{equation}
For a normalized state the d weight is
\begin{equation}
w=c_D^2=\frac{\delta^2}{\delta^2+V^2}
=\frac{\delta}{\Delta+2\delta}, \label{weight}
\end{equation}
where the last step replaces $V^2$ by $\delta(\Delta+\delta)$ from equation~\eqref{quad}. Numerically,
\begin{equation}
w=\frac{0.195}{13.193+0.390}\approx1.44\%,
\end{equation}
which is also the 3d weight in the full calculation.

The energy relative to $e_p$ has two parts:
\begin{equation}
\begin{aligned}
E-e_p&=c_P^2e_p+c_D^2e_d+2c_Pc_DV-e_p\\
&=-w\Delta+2(1-w)\delta .
\end{aligned}
\end{equation}
Here $c_P^2=1-w$ and $c_Pc_DV=c_P^2\delta$ were used. The occupation of the deep orbital lowers the energy by about $0.19$ eV. The cross term raises it by about $0.38$ eV, because the upper state must be orthogonal to the lower one and so has the unfavourable relative phase. The net rise is $\delta$. This is the antibonding character of the valence maximum.

\section{Why two levels are enough here}

The crystal has many more states than two. Let $j$ label the eigenstates of $H$ within the space orthogonal to all five $D_m$, with energies $e_j$ and couplings $V_j=\langle j|H|D\rangle$. Symmetry forbids coupling between $D$ and the other four d orbitals. Write $\psi=a_DD+\sum_ja_jj$. The projections on $j$ and on $D$ are
\begin{align}
(E-e_j)a_j&=V_ja_D,\\
(E-e_d)a_D&=\sum_jV_j^*a_j .
\end{align}
Solving the first line for $a_j$ and inserting it in the second gives
\begin{equation}
E-e_d=\sum_j\frac{|V_j|^2}{E-e_j}. \label{elim}
\end{equation}
The only filled state in the sum that couples to $D$ is $P$, because the N 2s band is s-like. Call the coupled empty states $c$. Between $e_p$ and the lowest $e_c$, the left side of \eqref{elim} minus the right side rises steadily from $-\infty$ to $+\infty$, so there is one root. It is the full valence maximum. Setting $E=e_p+\delta_{\rm full}$ gives
\begin{equation}
\begin{aligned}
\delta_{\rm full}\,(\Delta+\delta_{\rm full}+\Sigma)&=V^2,\\
\Sigma&=\sum_c\frac{|V_c|^2}{e_c-E}\ge0 .
\end{aligned}
\end{equation}
The higher states act as if the d level were deeper by $\Sigma$. Since $\delta_{\rm full}(\Delta+\delta_{\rm full})=V^2-\Sigma\delta_{\rm full}\le V^2$, and the left side grows with $\delta_{\rm full}$, comparison with \eqref{quad} shows that
\begin{equation}
\delta_{\rm full}\le\delta .
\end{equation}
The two-level shift is an upper bound in the fixed potential. Here $\Sigma=0.008$ eV, which is tiny beside $\Delta$, and the bound exceeds the full shift by only about $0.06\%$ of that shift. The model is accurate because the chosen $D$ couples weakly to the empty states. A poorly chosen d shape would not have this property in general.

\section{Why the potential hardly answers}

Changing orbitals usually changes the density, and with it the potential. For two filled levels this does not happen. Write the mixed states as
\begin{equation}
\begin{aligned}
\psi_+&=\cos\theta\,P+\sin\theta\,D,\\
\psi_-&=-\sin\theta\,P+\cos\theta\,D .
\end{aligned}
\end{equation}
In $|\psi_+|^2+|\psi_-|^2$ the cross terms have opposite signs and cancel, while each square is multiplied by $\cos^2\theta+\sin^2\theta=1$. Therefore
\begin{equation}
|\psi_+|^2+|\psi_-|^2=|P|^2+|D|^2 .
\end{equation}
The level positions change, but the density does not. Away from the zone centre more states mix, yet the principle is the same: a rotation among filled orbitals leaves their total density unchanged. The density can respond only through mixing of d with empty states.

In the crystal, freezing displaces $0.034$ of the 18 valence electrons per cell before the potential is allowed to respond. When the frozen calculation is then made self-consistent, with the d shape still fixed, the gap is $1.919$ eV. The widening is $0.185$ eV instead of $0.195$ eV. The response thus takes back about $5\%$ of the fixed-potential effect in this basis, and about $2\%$ in the basis of 93 functions.

\section{The depth of the d shell}

Semilocal functionals place the Ga 3d shell too close to the valence maximum. The model says how much this matters. Hold $V$ and $e_p$ fixed and differentiate \eqref{quad}. Since $d\Delta=-de_d$,
\begin{equation}
\begin{aligned}
(\Delta+2\delta)\,d\delta-\delta\,de_d&=0,\\
\frac{dE}{de_d}=\frac{\delta}{\Delta+2\delta}&=w .
\end{aligned}
\end{equation}
The valence maximum follows the d level with a slope equal to its d weight. Moving the d level up and down slightly in the full calculation gives a slope of $1.44\%$, as the weight requires.

For a shift of $3$ eV the slope is no longer constant. A linear estimate gives $0.0144\times3\approx0.043$ eV, whereas equation~\eqref{delta} with $\Delta=16.193$ eV gives a fall of $0.035$ eV. The full diagonalization also gives $0.035$ eV. Most of the repulsion, about $0.16$ eV, survives. Freezing the shell is thus not a substitute for correcting its depth: it removes the whole interaction, including the part that a deeper shell would keep.

\section{GaN in practice}

The lattice constant used here is typical of zincblende GaN. The computed gap is not: measured gaps are roughly $3.2$ eV for this form and $3.4$ eV for the wurtzite form used in power and radio-frequency devices. In wavelength, the computed edge moves from $715$ nm to $646$ nm on self-consistent freezing, while the real edge lies in the near ultraviolet. Freezing closes less than $0.2$ eV of a shortfall near $1.5$ eV, and does so by deleting a real interaction. Photoemission places the 3d shell roughly $17$ eV below the valence maximum, against about $13$ eV here. The $3$ eV deepening above covers most of that difference and moves the valence edge by a few hundredths of an eV.

Devices also break the symmetry assumption. Wurtzite keeps a threefold rotation about its unique axis, which corresponds to a diagonal of the cube, but it loses the half-turns about the cubic axes. The conduction minimum may therefore mix with the d orbital pointing along the unique axis. Its shift is then no longer zero by symmetry; its size was not computed here. In the rock-salt form, where every Ga and every N site is a centre of inversion, the reverse happens: a coupling is lost. At the zone centre p states on N are odd and d states on Ga are even, so $V=0$ and this mechanism is absent at that point. Away from the zone centre p--d coupling is in general allowed, so it can still affect the gap of the rock-salt form.

Going from LDA to the semilocal functional PBE hardly changes the effect, provided the change is made consistently. With PBE pseudopotentials and a self-consistent PBE density, in the same 52-function basis and at the same lattice constant, the gap is $1.739$ eV and freezing in the fixed potential widens it by $0.197$ eV. The LDA values are $1.734$ and $0.195$ eV. The PBE gap is sensitive to the real-space grid, unlike the LDA gap: it is $1.744$ eV with 40 points per cell edge and $1.67$ eV with 30. The small difference between the PBE and LDA gaps is therefore not resolved, while the widening stays at $0.197$--$0.198$ eV.

A mixed calculation can mislead. If the PBE potential is evaluated on the LDA density with LDA pseudopotentials, the gap is $2.129$ eV and the widening $0.158$ eV. Changing only the pseudopotentials to their PBE form brings the gap down to $1.855$ eV, and making the density self-consistent removes most of the remaining difference from LDA. Both mixed gaps rise by about $0.008$ eV with 40 grid points per cell edge. The functional, the pseudopotentials and the density must therefore be changed together before a difference is assigned to the functional.

\section{Why the geometry must be fixed}

In the 52-function basis, a $1\%$ larger lattice constant lowers the full LDA gap by $0.196$ eV, about as much as freezing raises it. This comparison was made on a coarser grid, which at the original lattice constant reproduces the gap of $1.734$ eV and gives a widening of $0.196$ eV. With 93 functions the larger lattice still lowers the gap by $0.19$ eV, while freezing raises it by only $0.14$ eV. If the frozen and full crystals were each relaxed to their own lattice constants, a difference of $1\%$ could therefore double the apparent effect or cancel it, depending on its sign.

In the larger lattice the widening itself is $0.181$ eV. The reason is a weaker p--d coupling at the larger distance: $V$ falls from $1.62$ to $1.55$ eV, while $\Delta$ changes by less than $0.02$ eV. In equation~\eqref{delta} the change of $V$ alone accounts for the whole reduction.

A practical pseudopotential with 3d in the core differs from the frozen shell studied here in two further ways. Its d orbitals have the shape of a free atom, and its core density may be left out of the exchange-correlation potential. That potential is not linear in the density, so the omission changes the valence levels by an amount unrelated to $V^2/\Delta$. A gap difference between such a pseudopotential and one that keeps 3d among the valence electrons can be assigned to p--d repulsion only after these effects and the lattice constant have been controlled. The numerical output lists the main values computed in the 52-function basis.

\section*{Table of computed values}
\begin{verbatim}
lattice constant: 4.50 angstrom
basis functions per cell: 52
grid points per cell edge: 35
FULL LDA CALCULATION, 3d free
gap at zone centre: 1.734 eV
absorption edge for that gap: 715 nm
unmixed e-type 3d level relative to valence max: -13.248 eV
3d FROZEN, SAME POTENTIAL
gap: 1.929 eV
absorption edge for that gap: 643 nm
fall of valence maximum on freezing: 0.195 eV
change of conduction minimum: 0.000000 eV
TWO-LEVEL MODEL
separation Delta: 13.193 eV
coupling V: 1.618 eV
V^2/Delta: 0.198 eV
two-level shift delta: 0.195 eV
ratio two-level shift / full shift: 1.001
Sigma from higher levels: 0.008 eV
shift from elimination of all levels: 0.195 eV
3d weight of valence max, full: 1.44 percent
3d weight, two-level: 1.44 percent
dE_v/dE_d by finite difference: 1.44 percent
SIZE OF NEGLECTED EFFECTS
charge displaced on freezing, before response: 0.0336 electrons
gap, 3d frozen, self-consistent: 1.919 eV
absorption edge for that gap: 646 nm
widening, self-consistent: 0.185 eV
imposed deepening of 3d shell: 3.000 eV
fall of valence max on deepening, full: 0.035 eV
fall of valence max on deepening, two-level: 0.035 eV
gap, PBE potential on LDA density: 2.129 eV
widening, PBE potential on LDA density: 0.158 eV
coarser grid, points per edge: 27
gap on coarser grid: 1.734 eV
widening on coarser grid: 0.196 eV
gap change for 1 percent larger lattice: -0.196 eV
widening in the larger lattice: 0.181 eV
\end{verbatim}
